# Full counting statistics of a diffusive wire: a numerical check

```python
"""Counting statistics of a coherent diffusive wire at zero temperature.

Result under test: the average of ln(1 + z T) over the density
1/(2 T sqrt(1-T)) is arcsinh(sqrt(z))**2, with z = exp(i chi) - 1.
The cumulants of the transferred electron number then have the ratios
C2/C1 = 1/3, C3/C1 = 1/15, C4/C1 = -1/105.

T: transmission eigenvalue; chi: counting field; N: channels per spin;
s: wire length / backscattering mean free path; a = 1 + s.
The finite-length large-N generating function per channel is
S = s w^2 - ln(1-w^2), where s w + artanh(w) = arcsinh(sqrt(z)).
"""
from itertools import combinations
import math
import numpy as np
import mpmath as mp
from scipy import constants as const

rng = np.random.default_rng(2718)
mp.mp.dps = 30
nodes, weights = np.polynomial.legendre.leggauss(400)


def haar(count, size):
    """Independent random unitary matrices with the invariant measure."""
    shape = (count, size, size)
    gauss = rng.normal(size=shape) + 1j * rng.normal(size=shape)
    q, r = np.linalg.qr(gauss)
    diagonal = np.diagonal(r, axis1=1, axis2=2)
    return q * (diagonal / abs(diagonal))[:, None, :]


def density_average(func, t_low=0.0, t_high=1.0):
    """Integral of func(T)/(2 T sqrt(1-T)), using v = sqrt(1-T)."""
    v_low, v_high = math.sqrt(1 - t_high), math.sqrt(1 - t_low)
    half = (v_high - v_low) / 2
    v = v_low + half * (nodes + 1)
    trans = 1 - v**2
    return half * np.sum(weights * func(trans) / trans)


def finite_length_s(z, s):
    """Large-N generating function per channel at finite length."""
    theta = mp.asinh(mp.sqrt(z))
    w = theta / (1 + s)
    for _ in range(12):
        w -= (s * w + mp.atanh(w) - theta) / (s + 1 / (1 - w**2))
    return s * w**2 - mp.log(1 - w**2)


def cumulants(generating_function, order):
    """Derivatives at zero of the generating function of y = i chi."""
    series = mp.taylor(generating_function, 0, order)
    return [float(mp.re(series[k]) * math.factorial(k))
            for k in range(1, order + 1)]


def finite_ratios(s):
    a = 1 + s
    second = (1 - a**-3.0) / 3
    third = 1/15 - 1/(3*a**3) - 2/(5*a**5) + 2/(3*a**6)
    return second, third


# Many-particle probabilities against the one-particle determinant.
# Three filled modes enter from the left; outputs 3, 4, 5 are on the right.
unitary = haar(1, 6)[0]
t_block = unitary[3:, :3]
t_values = np.linalg.eigvalsh(t_block.conj().T @ t_block)
probability = np.zeros(4)
for outputs in combinations(range(6), 3):
    transferred = sum(mode >= 3 for mode in outputs)
    amplitude = np.linalg.det(unitary[list(outputs), :3])
    probability[transferred] += abs(amplitude)**2
for chi in (0.4, 1.7, 2.9):
    direct = np.sum(probability * np.exp(1j * chi * np.arange(4)))
    levitov = np.prod(1 + t_values * (np.exp(1j * chi) - 1))
    assert abs(direct - levitov) < 1e-12

# Average of the logarithm, by quadrature, at real and complex arguments.
z_tests = [0.3, 20.0] + [np.exp(1j * c) - 1 for c in (-2.0, 0.5, 1.0, 3.0)]
for z in z_tests:
    numeric = density_average(lambda t: np.log(1 + z * t))
    closed = np.arcsinh(np.sqrt(complex(z)))**2
    assert abs(numeric - closed) < 1e-9
z_one = np.exp(1j) - 1
average_one = density_average(lambda t: np.log(1 + z_one * t))
closed_one = np.arcsinh(np.sqrt(z_one))**2

# Cumulants: Taylor coefficients against binomial cumulants averaged over T.
wire_c = cumulants(lambda y: mp.asinh(mp.sqrt(mp.expm1(y)))**2, 4)
binomial_c = [
    lambda t: t,
    lambda t: t * (1 - t),
    lambda t: t * (1 - t) * (1 - 2*t),
    lambda t: t * (1 - t) * (1 - 6*t + 6*t**2),
]
moment_c = [density_average(f) for f in binomial_c]
assert np.allclose(wire_c, moment_c, atol=1e-11, rtol=0)
assert np.allclose(wire_c, [1, 1/3, 1/15, -1/105], atol=1e-11, rtol=0)
moments = [density_average(lambda t, k=k: t**k) for k in (1, 2, 3)]
assert np.allclose(moments, [1, 2/3, 8/15], atol=1e-12, rtol=0)
weak_part = density_average(binomial_c[2], 0.0, 0.5)
strong_part = density_average(binomial_c[2], 0.5, 1.0)
assert weak_part > 0 > strong_part
assert abs(weak_part + strong_part - 1/15) < 1e-11

# Finite-length ratios against derivatives of the implicit solution.
for s in (1, 4, 20):
    c = cumulants(lambda y: finite_length_s(mp.expm1(y), s), 3)
    assert abs(c[0] - 1 / (1 + s)) < 1e-11
    assert np.allclose([c[1]/c[0], c[2]/c[0]], finite_ratios(s),
                       atol=1e-10, rtol=0)

# Concatenate weak random unitary scatterers; no density is put in.
# Slice reflection is 0.02, so 49 slices give s=1 and 196 give s=4.
runs, channels, reflect = 32, 40, 0.02
identity = np.eye(channels)
r_right = np.zeros((runs, channels, channels), dtype=complex)
samples = {}
for step in range(1, 197):
    v = haar(runs, channels)
    r_slice = math.sqrt(reflect) * v
    r_slice_right = -math.sqrt(reflect) * v.conj().transpose(0, 2, 1)
    inside = np.linalg.solve(identity - r_slice @ r_right,
                             np.broadcast_to(identity, r_right.shape))
    r_right = r_slice_right + (1 - reflect) * r_right @ inside
    if step in (49, 196):
        gram = r_right.conj().transpose(0, 2, 1) @ r_right
        length = round(step * reflect / (1 - reflect))
        samples[length] = np.clip(1 - np.linalg.eigvalsh(gram), 0, 1)

simulation = {}
for s, trans in samples.items():
    mean_t = trans.mean()
    second, third = [f(trans).mean() / mean_t for f in binomial_c[1:3]]
    simulation[s] = (mean_t, second, third)
    # Tolerances cover finite sampling, the finite slice reflection and
    # the finite number of channels.
    assert abs(mean_t * (1 + s) - 1) < 0.03
    assert abs(second - finite_ratios(s)[0]) < 0.015
    assert abs(third - finite_ratios(s)[1]) < 0.012
z_sim = 5.0
s_sim = np.log(1 + z_sim * samples[1]).mean()
s_theory = float(finite_length_s(mp.mpf(z_sim), 1))
assert abs(s_sim / s_theory - 1) < 0.015
counts = {}
for threshold in (0.5, 0.1):
    found = (samples[4] > threshold).mean() / samples[4].mean()
    expected = math.acosh(1 / math.sqrt(threshold))
    counts[threshold] = (found, expected)
    assert abs(found / expected - 1) < 0.05

# Worked example with round model parameters and long-time cumulants.
# At about 24 attempts, the sharp ends of the counting interval would add
# roughly 6% to C2 and 15% to C3; these corrections are not included.
n_channels, s_wire, voltage, duration = 840, 20, 1e-4, 1e-9
g_quantum = 2 * const.e**2 / const.h
g_number = n_channels / (1 + s_wire)
conductance = g_number * g_quantum
current = conductance * voltage
attempts = const.e * voltage * duration / const.h
mean_n = current * duration / const.e
assert abs(mean_n / (2 * attempts * g_number) - 1) < 1e-12
ratio2, ratio3 = finite_ratios(s_wire)
variance, third_c = mean_n * wire_c[1], mean_n * wire_c[2]
width = math.sqrt(variance)

print(f"Average of ln(1+zT) at chi=1, quadrature: {average_one:.8f}")
print(f"arcsinh^2 sqrt(z) at chi=1: {closed_one:.8f}")
for k, value in enumerate(moments, 1):
    print(f"Density moment of T^{k} (relative to T): {value:.8f}")
for k, value in enumerate(wire_c[1:], 2):
    print(f"Ratio C{k}/C1, long wire: {value:.8f}")
print(f"Part of C3/C1 from T < 1/2: {weak_part:.6f}")
print(f"Part of C3/C1 from T > 1/2: {strong_part:.6f}")
print(f"Simulation: {runs} wires, {channels} channels, "
      f"slice reflection {reflect}")
for s in (1, 4):
    sim, theory = simulation[s], finite_ratios(s)
    print(f"s={s}: mean T simulated {sim[0]:.4f}, theory {1/(1+s):.4f}")
    print(f"s={s}: C2/C1 simulated {sim[1]:.4f}, theory {theory[0]:.4f}")
    print(f"s={s}: C3/C1 simulated {sim[2]:.4f}, theory {theory[1]:.4f}")
print(f"s=1, z=5: S simulated {s_sim:.4f}, theory {s_theory:.4f}")
for threshold, (found, expected) in counts.items():
    print(f"s=4: channels with T>{threshold} / sum of T: "
          f"simulated {found:.3f}, density {expected:.3f}")
print(f"Example channels per spin N: {n_channels}")
print(f"Example length ratio s: {s_wire}")
print(f"Example voltage: {voltage*1e3:.3f} mV")
print(f"Example counting time: {duration*1e9:.3f} ns")
print(f"Packet spacing h/(eV): {const.h/(const.e*voltage)*1e9:.5f} ns")
print(f"Temperature scale eV/k_B: {const.e*voltage/const.k:.4f} K")
print(f"Conductance / (2e^2/h): {g_number:.3f}")
print(f"Conductance: {conductance*1e3:.5f} mS")
print(f"Current: {current*1e9:.3f} nA")
print(f"Attempts per spin channel: {attempts:.3f}")
print(f"Mean transferred number C1: {mean_n:.2f} electrons")
print(f"Variance C2, long-wire ratio: {variance:.2f} electrons^2")
print(f"Width sqrt(C2): {width:.3f} electrons")
print(f"Third cumulant C3, long-wire ratio: {third_c:.2f} electrons^3")
print(f"Skewness C3/C2^(3/2): {third_c/width**3:.6f}")
print(f"Finite-length C2/C1 at s={s_wire}: {ratio2:.8f}")
print(f"Finite-length C3/C1 at s={s_wire}: {ratio3:.8f}")
print("every check passed")
```

Printed output:

```
Average of ln(1+zT) at chi=1, quadrature: -0.16706961+0.98880844j
arcsinh^2 sqrt(z) at chi=1: -0.16706961+0.98880844j
Density moment of T^1 (relative to T): 1.00000000
Density moment of T^2 (relative to T): 0.66666667
Density moment of T^3 (relative to T): 0.53333333
Ratio C2/C1, long wire: 0.33333333
Ratio C3/C1, long wire: 0.06666667
Ratio C4/C1, long wire: -0.00952381
Part of C3/C1 from T < 1/2: 0.113807
Part of C3/C1 from T > 1/2: -0.047140
Simulation: 32 wires, 40 channels, slice reflection 0.02
s=1: mean T simulated 0.5003, theory 0.5000
s=1: C2/C1 simulated 0.2941, theory 0.2917
s=1: C3/C1 simulated 0.0240, theory 0.0229
s=4: mean T simulated 0.1993, theory 0.2000
s=4: C2/C1 simulated 0.3340, theory 0.3307
s=4: C3/C1 simulated 0.0621, theory 0.0639
s=1, z=5: S simulated 1.1344, theory 1.1316
s=4: channels with T>0.5 / sum of T: simulated 0.894, density 0.881
s=4: channels with T>0.1 / sum of T: simulated 1.819, density 1.818
Example channels per spin N: 840
Example length ratio s: 20
Example voltage: 0.100 mV
Example counting time: 1.000 ns
Packet spacing h/(eV): 0.04136 ns
Temperature scale eV/k_B: 1.1605 K
Conductance / (2e^2/h): 40.000
Conductance: 3.09924 mS
Current: 309.924 nA
Attempts per spin channel: 24.180
Mean transferred number C1: 1934.39 electrons
Variance C2, long-wire ratio: 644.80 electrons^2
Width sqrt(C2): 25.393 electrons
Third cumulant C3, long-wire ratio: 128.96 electrons^3
Skewness C3/C2^(3/2): 0.007876
Finite-length C2/C1 at s=20: 0.33329734
Finite-length C3/C1 at s=20: 0.06663058
every check passed
```
